# Proton concentration in hydrated yttrium-doped barium zirconate against temperature: a program that tests the result

```python
# Hydration equilibrium of acceptor-doped BaZrO3.
# Result under test, per formula unit:
#   h = A(6-A) / (3 + sqrt((3-A)^2 + 4A(6-A)/kappa))
# h: protons (hydroxides), A: acceptors, v: oxygen vacancies, o: oxide ions,
# kappa = exp(dS/R - dH/(R T)) * p/p0, with p the water pressure, p0 = 1 bar.
# Reaction: H2O(gas) + vacancy + oxide ion = 2 hydroxides.
import numpy as np
from scipy.constants import R, k, e, zero_Celsius
from scipy.optimize import brentq
from scipy.special import gammaln

A0 = 0.10             # acceptors per formula unit
DH = -80e3            # J/mol H2O
DS = -90.0            # J/(mol K)
P = 0.02              # bar
CELL_NM = 0.42        # cubic cell edge
temps = np.arange(500.0, 1201.0, 100.0)


def ln_kappa(T, p=P):
    return DS / R - DH / (R * T) + np.log(p)


def protons(lnk, A=A0):
    b = A * (6 - A)
    return b / (3 + np.sqrt((3 - A)**2 + 4 * b * np.exp(-lnk)))


def protons_numeric(lnk, A=A0):
    """Solve mass action in w, the water absorbed by the dry oxide."""
    def mismatch(w):
        return (2 * np.log(2 * w) - np.log(A / 2 - w)
                - np.log(3 - A / 2 - w) - lnk)
    w = brentq(mismatch, 1e-14, A / 2 * (1 - 1e-13),
               xtol=1e-17, rtol=1e-14)
    return 2 * w


def protons_lattice(T, cells):
    """Thermal average over every water content of a finite lattice."""
    vac = int(round(A0 * cells / 2))
    n = np.arange(vac + 1)
    logw = (gammaln(3 * cells + 1) - gammaln(2 * n + 1)
            - gammaln(vac - n + 1) - gammaln(3 * cells - vac - n + 1)
            - n * (DH - T * DS) / (R * T) + n * np.log(P))
    weight = np.exp(logw - logw.max())
    return 2 * np.sum(n * weight) / np.sum(weight) / cells


def temperature_at(theta, A=A0, p=P):
    kap = 4 * A * theta**2 / ((1 - theta) * (6 - A - theta * A))
    return DH / (DS - R * np.log(kap / p))


def sensitivity(h, A=A0):
    return 1 / (2 + h / (A - h) + h / (6 - A - h))


# Closed form against reaction-extent solution; uniqueness of the root
worst_root = 0.0
for A in (0.05, 0.10, 0.20, 0.40):
    for p in (0.001, 0.02, 1.0):
        for T in temps:
            lk = ln_kappa(T, p)
            h = protons(lk, A)
            worst_root = max(worst_root, abs(h / protons_numeric(lk, A) - 1))
            kap = np.exp(lk)
            roots = np.roots([4 - kap, 6 * kap, -kap * A * (6 - A)])
            assert np.sum((roots.real > 0) & (roots.real < A)) == 1
assert worst_root < 1e-9
assert abs(protons(np.log(4.0)) - protons_numeric(np.log(4.0))) < 1e-11

# Mass action against explicit lattice statistics
lattice_dev = []
for cells in (20000, 200000):
    lattice_dev.append(max(abs(protons_lattice(T, cells)
                               / protons(ln_kappa(T)) - 1)
                           for T in (600.0, 900.0, 1200.0)))
assert lattice_dev[1] < 1e-3
assert lattice_dev[1] < lattice_dev[0] / 5   # finite-size error must shrink

# Limits, using the numerical equilibrium
low = np.log(1e-8)
assert abs(protons_numeric(low) / (np.sqrt(1e-8 * A0 * (6 - A0)) / 2) - 1) < 1e-3
assert abs(protons_numeric(np.log(1e6)) / A0 - 1) < 1e-6

# Pressure sensitivity and apparent enthalpy by finite differences
for T in (600.0, 900.0, 1200.0):
    s = sensitivity(protons(ln_kappa(T)))
    d = 1e-4
    slope = (np.log(protons_numeric(ln_kappa(T) + d))
             - np.log(protons_numeric(ln_kappa(T) - d))) / (2 * d)
    assert abs(slope - s) < 1e-6
    dT = 0.01
    app = R * T**2 * (np.log(protons_numeric(ln_kappa(T + dT)))
                      - np.log(protons_numeric(ln_kappa(T - dT)))) / (2 * dT)
    assert abs(app / (s * DH) - 1) < 1e-5

# Temperatures of given hydration by root finding
for p in (P, 10 * P):
    for theta in (0.9, 0.5, 0.1):
        found = brentq(lambda T: protons_numeric(ln_kappa(T, p))
                       - theta * A0, 400, 2500)
        assert abs(found - temperature_at(theta, p=p)) < 1e-5
T_half = temperature_at(0.5)

# Common simplification: oxide-ion number fixed at 3
simple_dev = []
for T in temps:
    kap = np.exp(ln_kappa(T))
    hs = brentq(lambda x: 2 * x * x - 3 * kap * (A0 - x), 0, A0, xtol=1e-15)
    simple_dev.append(hs / protons(ln_kappa(T)) - 1)
i_simple = int(np.argmax(np.abs(simple_dev)))

# Holes: half O2 + vacancy = oxide ion + 2 holes (rough parameters)
OX_H, OX_S, P_O2 = 120e3, -50.0, 0.2


def holes(T):
    kox = np.exp(OX_S / R - OX_H / (R * T))

    def mismatch(q):
        a = A0 - q
        h = protons(ln_kappa(T), a)
        v = (a - h) / 2
        return q * q * (3 - h - v) - kox * v * np.sqrt(P_O2)
    return brentq(mismatch, 0, A0 / 2, xtol=1e-17)


hole_hot = holes(1200.0)
h_hot_with_holes = protons(ln_kappa(1200.0), A0 - hole_hot)

# Binding to acceptors: six neighbouring oxygen sites per Y, no shared sites
BIND_EV = 0.3


def protons_bound(lnk, T, bind=BIND_EV):
    frac = np.array([1 - 2 * A0, 2 * A0])
    boost = np.array([1.0, np.exp(bind * e / (k * T))])

    def occupancies(u):
        a = np.exp(u) * boost
        b = np.exp(2 * u - lnk) * boost
        den = 1 + a + b
        return 3 * np.sum(frac * a / den), 3 * np.sum(frac * b / den)

    def charge(u):
        h, v = occupancies(u)
        return h + 2 * v - A0
    u = brentq(charge, -60, 20, xtol=1e-13)
    return occupancies(u)[0]


for T in (600.0, 900.0, 1200.0):
    assert abs(protons_bound(ln_kappa(T), T, 0.0) - protons(ln_kappa(T))) < 1e-9
h_bound_half = protons_bound(ln_kappa(T_half), T_half)
# Refit intrinsic constants to the same protons at 90 % and 10 % hydration
anchors = np.array([temperature_at(0.9), temperature_at(0.1)])
lk_fit = np.array([brentq(lambda x: protons_bound(x, T)
                          - protons(ln_kappa(T)), -30, 30) for T in anchors])
slope_fit = (lk_fit[0] - lk_fit[1]) / (1 / anchors[0] - 1 / anchors[1])
const_fit = lk_fit[0] - slope_fit / anchors[0]
bound_DH = -R * slope_fit
bound_DS = R * (const_fit - np.log(P))
bound_res = max(abs(protons_bound(const_fit + slope_fit / T, T)
                    - protons(ln_kappa(T))) for T in temps)

# Heat-capacity change, with dH and dS referred to T_REF
DCP, T_REF = 20.0, 850.0
cp_shift = [protons(ln_kappa(T) + DCP / R * (T_REF / T - 1 + np.log(T / T_REF)))
            - protons(ln_kappa(T)) for T in temps]
i_cp = int(np.argmax(np.abs(cp_shift)))

# Part of the Y on Ba sites, where each is a donor of charge +1
BA_SHARE = 0.05
A_eff = A0 * (1 - 2 * BA_SHARE)
h_ba = protons(ln_kappa(600.0), A_eff)

# Time for water to diffuse through half of a 1 mm pellet
D800, EA_EV, HALF_CM = 1e-6, 0.7, 0.05


def hours(T):
    D = D800 * np.exp(-EA_EV * e / k * (1 / T - 1 / 800.0))
    return HALF_CM**2 / D / 3600


def density(h):
    return h / (CELL_NM * 1e-7)**3


print(f"Inputs: A = {A0:.2f} per f.u., p = {P:.2f} bar, cell = {CELL_NM:.2f} nm")
print(f"dH = {DH/1e3:.1f} kJ/mol, dS = {DS:.1f} J/(mol K), R = {R:.4f} J/(mol K)")
T = 900.0
lk = ln_kappa(T)
kap = np.exp(lk)
h = protons(lk)
v = (A0 - h) / 2
o = 3 - h - v
b = A0 * (6 - A0)
print("Worked point T = 900 K (dimensionless unless marked)")
print(f"  dS/R = {DS/R:.4f}, -dH/(RT) = {-DH/(R*T):.4f}")
print(f"  ln K = {lk-np.log(P):.4f}, K = {kap/P:.5f}, kappa = {kap:.6f}")
print(f"  A(6-A) = {b:.4f}, (3-A)^2 = {(3-A0)**2:.4f}")
print(f"  4A(6-A)/kappa = {4*b/kap:.3f}")
print(f"  square root = {np.sqrt((3-A0)**2+4*b/kap):.4f}")
print(f"  h = {h:.5f}, v = {v:.5f}, o = {o:.5f} per f.u.")
print(f"  back-check h^2/(v o) = {h*h/(v*o):.6f}")
print(f"  proton density = {density(h):.3e} cm^-3")
print("T (K) | K | h per f.u. | h/A | v per f.u. | protons (cm^-3)")
for T in temps:
    h = protons(ln_kappa(T))
    print(f"{T:.0f} | {np.exp(ln_kappa(T))/P:.4g} | {h:.5f} | {h/A0:.4f}"
          f" | {(A0-h)/2:.5f} | {density(h):.3e}")
for theta in (0.9, 0.5, 0.1):
    tt = temperature_at(theta)
    print(f"T at h/A = {theta:.1f}: {tt:.1f} K = {tt-zero_Celsius:.1f} C")
kh = 4 * A0 * 0.25 / (0.5 * (6 - 1.5 * A0))
print(f"kappa at h/A = 0.5: {kh:.6f}; K there: {kh/P:.4f}")
print(f"T at h/A = 0.5 for {10*P:.1f} bar: {temperature_at(0.5,p=10*P):.1f} K")
for T in (600.0, 900.0, 1200.0):
    s = sensitivity(protons(ln_kappa(T)))
    print(f"{T:.0f} K: dln h/dln p = {s:.4f}, apparent dH = {s*DH/1e3:.2f} kJ/mol")
print(f"Largest relative error, closed form vs solver: {worst_root:.1e}")
print(f"Lattice sum deviation, 20000 cells: {lattice_dev[0]:.1e}")
print(f"Lattice sum deviation, 200000 cells: {lattice_dev[1]:.1e}")
print(f"Setting o = 3: largest error in h {100*simple_dev[i_simple]:+.2f} %"
      f" at {temps[i_simple]:.0f} K")
print(f"Holes: assumed dH {OX_H/1e3:.0f} kJ/mol, dS {OX_S:.0f} J/(mol K),"
      f" O2 {P_O2:.1f} bar")
print(f"  1200 K: holes {hole_hot:.2e} per f.u.,"
      f" change in h {100*(h_hot_with_holes/protons(ln_kappa(1200.0))-1):+.4f} %")
print(f"Binding to Y: assumed {BIND_EV:.1f} eV for proton and vacancy")
print(f"  given constants, T = {T_half:.1f} K: h/A {h_bound_half/A0:.3f}, not 0.5")
print(f"  refit: dH {bound_DH/1e3:.1f} kJ/mol, dS {bound_DS:.1f} J/(mol K)")
print(f"  largest table error after refit: {bound_res:.5f} per f.u.")
print(f"Heat capacity: assumed {DCP:.0f} J/(mol K), reference {T_REF:.0f} K")
print(f"  largest change in h: {cp_shift[i_cp]:+.5f} per f.u."
      f" at {temps[i_cp]:.0f} K")
print(f"Y on Ba: assumed {100*BA_SHARE:.0f} %, net A = {A_eff:.3f} per f.u.")
print(f"  h at 600 K = {h_ba:.5f} per f.u.")
print(f"Diffusion: assumed {D800:.0e} cm2/s at 800 K, {EA_EV:.1f} eV,"
      f" path {HALF_CM*10:.1f} mm")
print(f"  time: {hours(800.0):.2f} h at 800 K, {hours(600.0):.1f} h at 600 K,"
      f" {hours(500.0):.0f} h at 500 K")
print("ALL CHECKS PASSED")
```

It prints:

```
Inputs: A = 0.10 per f.u., p = 0.02 bar, cell = 0.42 nm
dH = -80.0 kJ/mol, dS = -90.0 J/(mol K), R = 8.3145 J/(mol K)
Worked point T = 900 K (dimensionless unless marked)
  dS/R = -10.8245, -dH/(RT) = 10.6909
  ln K = -0.1336, K = 0.87491, kappa = 0.017498
  A(6-A) = 0.5900, (3-A)^2 = 8.4100
  4A(6-A)/kappa = 134.871
  square root = 11.9700
  h = 0.03941, v = 0.03029, o = 2.93029 per f.u.
  back-check h^2/(v o) = 0.017498
  proton density = 5.320e+20 cm^-3
T (K) | K | h per f.u. | h/A | v per f.u. | protons (cm^-3)
500 | 4533 | 0.09992 | 0.9992 | 0.00004 | 1.349e+21
600 | 183.4 | 0.09819 | 0.9819 | 0.00091 | 1.325e+21
700 | 18.56 | 0.08622 | 0.8622 | 0.00689 | 1.164e+21
800 | 3.329 | 0.06132 | 0.6132 | 0.01934 | 8.276e+20
900 | 0.8749 | 0.03941 | 0.3941 | 0.03029 | 5.320e+20
1000 | 0.3004 | 0.02562 | 0.2562 | 0.03719 | 3.458e+20
1100 | 0.1253 | 0.01744 | 0.1744 | 0.04128 | 2.354e+20
1200 | 0.06042 | 0.01248 | 0.1248 | 0.04376 | 1.684e+20
T at h/A = 0.9: 679.9 K = 406.7 C
T at h/A = 0.5: 846.9 K = 573.8 C
T at h/A = 0.1: 1274.9 K = 1001.7 C
kappa at h/A = 0.5: 0.034188; K there: 1.7094
T at h/A = 0.5 for 0.2 bar: 1062.2 K
600 K: dln h/dln p = 0.0178, apparent dH = -1.42 kJ/mol
900 K: dln h/dln p = 0.3763, apparent dH = -30.11 kJ/mol
1200 K: dln h/dln p = 0.4663, apparent dH = -37.30 kJ/mol
Largest relative error, closed form vs solver: 2.9e-15
Lattice sum deviation, 20000 cells: 1.3e-04
Lattice sum deviation, 200000 cells: 1.3e-05
Setting o = 3: largest error in h +0.91 % at 1000 K
Holes: assumed dH 120 kJ/mol, dS -50 J/(mol K), O2 0.2 bar
  1200 K: holes 9.86e-06 per f.u., change in h -0.0052 %
Binding to Y: assumed 0.3 eV for proton and vacancy
  given constants, T = 846.9 K: h/A 0.869, not 0.5
  refit: dH -54.7 kJ/mol, dS -81.0 J/(mol K)
  largest table error after refit: 0.00071 per f.u.
Heat capacity: assumed 20 J/(mol K), reference 850 K
  largest change in h: +0.00076 per f.u. at 1200 K
Y on Ba: assumed 5 %, net A = 0.090 per f.u.
  h at 600 K = 0.08853 per f.u.
Diffusion: assumed 1e-06 cm2/s at 800 K, 0.7 eV, path 0.5 mm
  time: 0.69 h at 800 K, 20.5 h at 600 K, 307 h at 500 K
ALL CHECKS PASSED
```
